\section*{Long-wave expansion of the second-order energy}

Two static perturbations $a$ and $b$ of an insulator, modulated with wave vector $\mathbf q$, are coupled by the second-order energy $E^{ab}(\mathbf q)$. Its long-wave expansion is
\begin{equation}
E^{ab}(\mathbf q)=E^{ab}(0)+\sum_\gamma q_\gamma E^{ab}_\gamma+O(q^2),
\qquad
E^{ab}_\gamma=\left.\frac{dE^{ab}}{dq_\gamma}\right|_{\mathbf q=0},
\end{equation}
where $\gamma$ labels Cartesian directions. This page shows that the gradient $E^{ab}_\gamma$ can be computed without solving any response problem at finite $\mathbf q$. We write $E^{ab}(\mathbf q)$ as the stationary value of a functional with unconstrained trial functions, differentiate it, and evaluate the result for a two-band model of h-BN.

\subsection*{Premises and conventions}

The general derivation uses Hartree atomic units. Bloch states are $\psi_{m\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{m\mathbf k}$, with $u_{m\mathbf k}$ normalised in one cell. The symbol $\int_{\mathbf k}$ is the Brillouin-zone average, so $\int_{\mathbf k}1=1$. Band indices $m,n$ run over the occupied bands.

\begin{enumerate}
\item \emph{Energy.} The crystal is described by a spin-degenerate Kohn--Sham energy: a one-electron term linear in the density matrix, a Hartree and exchange-correlation (Hxc) functional of the density, and an ionic energy. The basis is finite per cell. Neither the basis nor the form of the Hxc functional depends on the perturbations.

\item \emph{Gap.} The self-consistent Hamiltonian $H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}$ is smooth in $\mathbf k$, with $H_{\mathbf k}u_{m\mathbf k}=\epsilon_{m\mathbf k}u_{m\mathbf k}$. A finite gap separates all occupied levels from all empty ones. The projectors
\begin{equation}
P_{\mathbf k}=\sum_m|u_{m\mathbf k}\rangle\langle u_{m\mathbf k}|,\qquad Q_{\mathbf k}=1-P_{\mathbf k}
\end{equation}
are then smooth too.

\item \emph{Perturbations.} To first order in the complex amplitudes $\lambda_a$, the one-electron operator changes by
\begin{equation}
W=\sum_a\left(\lambda_aW^a_{\mathbf q}+\lambda_a^*W^a_{-\mathbf q}\right),\qquad W^a_{-\mathbf q}=(W^a_{\mathbf q})^\dagger .
\end{equation}
The operator $W^a_{\mathbf q}$ adds crystal momentum $\mathbf q$. Between cell-periodic functions it acts as $H^a_{\mathbf k,\mathbf q}=e^{-i(\mathbf k+\mathbf q)\cdot\mathbf r}W^a_{\mathbf q}e^{i\mathbf k\cdot\mathbf r}$. The ionic energy and the ground-state expectation value of the one-electron operator also contain terms explicitly of second order in the amplitudes. We write these as $\sum_{ab}\lambda_a^*\lambda_bC^{ab}(\mathbf q)$ per cell.

\item \emph{Time reversal.} Both $H$ and $W$ are real in the position representation, and we choose $u_{m,-\mathbf k}=u_{m\mathbf k}^*$.

\item \emph{No macroscopic Coulomb term.} The kernel $K$ is the second functional derivative of the Hxc energy. On densities of the form $e^{i\mathbf q\cdot\mathbf r}n(\mathbf r)$, with $n$ periodic, it acts as a Hermitian operator $K_{\mathbf q}$. Its Coulomb part at reciprocal lattice vector $\mathbf G=0$ is $4\pi/q^2$, which has no gradient at $\mathbf q=0$. We remove this term at every $\mathbf q$:
\begin{equation}\label{eq:kernel}
K_{\mathbf q}(\mathbf G,\mathbf G')=\frac{4\pi\,\delta_{\mathbf G\mathbf G'}(1-\delta_{\mathbf G0})}{|\mathbf q+\mathbf G|^2}+K^{\rm xc}_{\mathbf q}(\mathbf G,\mathbf G').
\end{equation}
The corresponding macroscopic Coulomb terms are removed from $H^a_{\mathbf k,\mathbf q}$ and $C^{ab}$. Thus $E^{ab}$ refers to a crystal whose macroscopic electrostatic potential is held at zero. The remaining $K_{\mathbf q}$, $H^a_{\mathbf k,\mathbf q}$ and $C^{ab}$ are taken to be smooth near $\mathbf q=0$.

\item \emph{Stability.} Near $\mathbf q=0$, the part of the energy quadratic in the orbital changes is bounded below by a positive multiple of their squared norm, for changes orthogonal to the occupied states.
\end{enumerate}

When $2\mathbf q$ is not a reciprocal lattice vector, terms in $\lambda_a\lambda_b$ and $\lambda_a^*\lambda_b^*$ carry net momentum and average to zero. The second-order energy per cell is then
\begin{equation}\label{eq:def}
E^{(2)}=\sum_{ab}\lambda_a^*\lambda_bE^{ab}(\mathbf q).
\end{equation}
This defines $E^{ab}$, without a factor $1/2$. Its value at $\mathbf q=0$ is defined by continuity.

\subsection*{Step 1: the constrained functional}

Change each occupied state $\psi_i$, with $i=(m,\mathbf k)$, by a function $\delta\psi_i$ orthogonal to all occupied states. For the next two equations, normalise the states over the whole crystal. The overlap matrix becomes $\delta_{ij}+\langle\delta\psi_i|\delta\psi_j\rangle$. Inverting it to second order gives the change of the occupied projector,
\begin{equation}
\delta\rho=\sum_i\Big(|\delta\psi_i\rangle\langle\psi_i|+|\psi_i\rangle\langle\delta\psi_i|+|\delta\psi_i\rangle\langle\delta\psi_i|\Big)-\sum_{ij}|\psi_i\rangle\langle\delta\psi_i|\delta\psi_j\rangle\langle\psi_j| .
\end{equation}
The derivative of the energy with respect to the density matrix is $H$, so the second-order part of $\delta\rho$ is traced with $H$. The first-order part couples to $W$ and, through its density $\delta n$, to itself. With a factor 2 for spin, and apart from the terms collected in $C^{ab}$, the second-order energy of the crystal is
\begin{equation}\label{eq:second}
2\sum_i\Big[\langle\delta\psi_i|H-\epsilon_i|\delta\psi_i\rangle+2\,{\rm Re}\langle\delta\psi_i|W|\psi_i\rangle\Big]+\frac12\iint\delta n(\mathbf r)K(\mathbf r,\mathbf r')\delta n(\mathbf r')\,d\mathbf r\,d\mathbf r' .
\end{equation}

The perturbation connects $\mathbf k$ to $\mathbf k\pm\mathbf q$. Time reversal gives $\delta\psi_{m,-\mathbf k}=\delta\psi_{m\mathbf k}^*$, so one set of periodic functions $w^a_{m\mathbf k}$ describes both components:
\begin{equation}
\delta\psi_{m\mathbf k}=\sum_a\Big[\lambda_ae^{i(\mathbf k+\mathbf q)\cdot\mathbf r}w^a_{m\mathbf k}+\lambda_a^*e^{i(\mathbf k-\mathbf q)\cdot\mathbf r}(w^a_{m,-\mathbf k})^*\Big].
\end{equation}
Orthogonality to the occupied states now reads $P_{\mathbf k+\mathbf q}w^a_{m\mathbf k}=0$. After the substitution $\mathbf k\to-\mathbf k$, the second component contributes as much to the density and to the energy as the first, which turns the spin factor 2 into 4. The density change is $\delta n=\sum_a\lambda_ae^{i\mathbf q\cdot\mathbf r}n_{\mathbf q}[w^a]+{\rm c.c.}$, where
\begin{equation}\label{eq:dens}
n_{\mathbf q}[w](\mathbf r)=4\int_{\mathbf k}\sum_mu_{m\mathbf k}^*(\mathbf r)\,\langle\mathbf r|Q_{\mathbf k+\mathbf q}|w_{m\mathbf k}\rangle .
\end{equation}
The projector has no effect on functions that obey the constraint, and we keep it as part of the definition for those that do not.

From here on we drop the label $\mathbf k$ on states and eigenvalues, and write $(n|K|n')$ for the cell integral of $n^*Kn'$. Per cell, Eq.~\eqref{eq:second} and the explicit terms add up to $\sum_{ab}\lambda_a^*\lambda_bF^{ab}_{\rm c}[w^a,w^b]$, with
\begin{align}
F^{ab}_{\rm c}[w,z]={}&4\int_{\mathbf k}\sum_m\Big[\langle w_m|H_{\mathbf k+\mathbf q}-\epsilon_m|z_m\rangle+\langle w_m|H^b_{\mathbf k,\mathbf q}|u_m\rangle+\langle u_m|(H^a_{\mathbf k,\mathbf q})^\dagger|z_m\rangle\Big]\nonumber\\
&+(n_{\mathbf q}[w]|K_{\mathbf q}|n_{\mathbf q}[z])+C^{ab}(\mathbf q).\label{eq:con}
\end{align}
The factor $1/2$ of the kernel term has cancelled against the two equal contributions from $\pm\mathbf q$. Minimising the energy for arbitrary amplitudes makes $E^{ab}$ the stationary value of $F^{ab}_{\rm c}$ under the constraints $P_{\mathbf k+\mathbf q}w_m=P_{\mathbf k+\mathbf q}z_m=0$.

\subsection*{Step 2: removing the constraint}

The space of admissible functions in Eq.~\eqref{eq:con} moves with $\mathbf q$. A function admissible at $\mathbf q=0$ need not be admissible at a neighbouring $\mathbf q$, so it cannot be held fixed while we differentiate. We therefore move the constraint into the functional. Choose a constant $\alpha$ larger than the total energy width of the occupied bands, and define
\begin{equation}
A_m=H_{\mathbf k+\mathbf q}+\alpha P_{\mathbf k+\mathbf q}-\epsilon_m .
\end{equation}
For arbitrary periodic functions $w_m$ and $z_m$, let
\begin{align}
F^{ab}[w,z;\mathbf q]={}&4\int_{\mathbf k}\sum_m\Big[\langle w_m|A_m|z_m\rangle+\langle w_m|Q_{\mathbf k+\mathbf q}H^b_{\mathbf k,\mathbf q}|u_m\rangle+\langle u_m|(H^a_{\mathbf k,\mathbf q})^\dagger Q_{\mathbf k+\mathbf q}|z_m\rangle\Big]\nonumber\\
&+(n_{\mathbf q}[w]|K_{\mathbf q}|n_{\mathbf q}[z])+C^{ab}(\mathbf q).\label{eq:free}
\end{align}
Split each trial function into its $P$ and $Q$ parts at $\mathbf k+\mathbf q$. The operator $A_m$ commutes with both projectors, and every other term containing a trial function has a factor $Q$. Hence
\begin{equation}
F^{ab}[w,z;\mathbf q]=F^{ab}_{\rm c}[Qw,Qz]+4\int_{\mathbf k}\sum_m\langle Pw_m|A_m|Pz_m\rangle .
\end{equation}
On the occupied space, $A_m$ has eigenvalues $\epsilon_{n,\mathbf k+\mathbf q}+\alpha-\epsilon_{m\mathbf k}$, which are positive by the choice of $\alpha$. The last term is therefore stationary at $Pw_m=Pz_m=0$ and nowhere else. The free functional thus has the same stationary point and stationary value as the constrained one.

\subsection*{Step 3: the stationarity conditions}

Call the stationary functions $w_m=u^a_m$ and $z_m=u^b_m$. Define their densities, induced potentials and screened perturbations by
\begin{equation}
n^b=n_{\mathbf q}[u^b],\qquad V^b=K_{\mathbf q}n^b,\qquad \mathcal H^b=H^b_{\mathbf k,\mathbf q}+V^b,
\end{equation}
and likewise for $a$. Equation~\eqref{eq:dens} and the Hermiticity of $K_{\mathbf q}$ give
\begin{align}
(n_{\mathbf q}[w]|K_{\mathbf q}|n^b)&=4\int_{\mathbf k}\sum_m\langle w_m|Q_{\mathbf k+\mathbf q}V^b|u_m\rangle,\nonumber\\
(n^a|K_{\mathbf q}|n_{\mathbf q}[z])&=4\int_{\mathbf k}\sum_m\langle u_m|(V^a)^\dagger Q_{\mathbf k+\mathbf q}|z_m\rangle .\label{eq:pot}
\end{align}
Varying the bra $\langle w_m|$ in Eq.~\eqref{eq:free} then yields the Sternheimer equation
\begin{equation}\label{eq:stern}
A_m|u^b_m\rangle=-Q_{\mathbf k+\mathbf q}\mathcal H^b|u_m\rangle .
\end{equation}
Varying $|z_m\rangle$ yields the adjoint of the same equation for $a$. By premise 6 and Step 2, this self-consistent linear system is invertible. Its coefficients are smooth in $\mathbf q$, so its solution is smooth as well.

Equation~\eqref{eq:stern} makes the terms of $F^{ab}$ that contain $w$ sum to zero, which leaves
\begin{equation}\label{eq:short}
E^{ab}(\mathbf q)=4\int_{\mathbf k}\sum_m\langle u_m|(H^a_{\mathbf k,\mathbf q})^\dagger|u^b_m\rangle+C^{ab}(\mathbf q).
\end{equation}
This short form is not stationary in $u^b_m$, and its derivative contains $\partial u^b_m/\partial q_\gamma$. We differentiate the full form~\eqref{eq:free} to avoid that quantity.

\subsection*{Step 4: differentiating at the stationary point}

The value $E^{ab}=F^{ab}[u^a,u^b;\mathbf q]$ depends on $\mathbf q$ explicitly and through the first-order wavefunctions. In the chain rule, $\partial\langle u^a_m|/\partial q_\gamma$ and $\partial|u^b_m\rangle/\partial q_\gamma$ multiply the first variations of $F^{ab}$. These vanish in every direction, because the trial functions are unconstrained. Therefore
\begin{equation}\label{eq:partial}
E^{ab}_\gamma=\left.\frac{\partial F^{ab}[w,z;\mathbf q]}{\partial q_\gamma}\right|_{\mathbf q=0},
\end{equation}
with $w$ and $z$ frozen at the $\mathbf q=0$ solutions. In the rest of the derivation, $u^a_m$, $n^a$, $V^a$, $\mathcal H^a$ and their $b$ counterparts denote these $\mathbf q=0$ quantities.

The states $u_m$ and energies $\epsilon_m$ belong to $\mathbf k$ and do not depend on $\mathbf q$. For operators at $\mathbf k+\mathbf q$, the $q_\gamma$ derivative equals $\partial_\gamma=\partial/\partial k_\gamma$. Write $H^a_\gamma$, $K_\gamma$ and $C^{ab}_\gamma$ for the $q_\gamma$ derivatives of $H^a_{\mathbf k,\mathbf q}$, $K_{\mathbf q}$ and $C^{ab}$ at $\mathbf q=0$.

The projector $Q_{\mathbf k+\mathbf q}$ occurs in the two source terms and in the two densities. By Eq.~\eqref{eq:pot}, differentiating it inside the densities gives terms of the same form as differentiating it in the sources, with $V$ in place of $H$. The two sets combine into the screened perturbations $\mathcal H$. Using $Q_{\mathbf k}u^a_m=u^a_m$ and $Q_{\mathbf k}u^b_m=u^b_m$, we find
\begin{align}
E^{ab}_\gamma=4\int_{\mathbf k}\sum_m\Big[&\langle u^a_m|\partial_\gamma H_{\mathbf k}+\alpha\,\partial_\gamma P_{\mathbf k}|u^b_m\rangle\nonumber\\
&+\langle u^a_m|(\partial_\gamma Q_{\mathbf k})\mathcal H^b|u_m\rangle+\langle u_m|(\mathcal H^a)^\dagger(\partial_\gamma Q_{\mathbf k})|u^b_m\rangle\nonumber\\
&+\langle u^a_m|H^b_\gamma|u_m\rangle+\langle u_m|(H^a_\gamma)^\dagger|u^b_m\rangle\Big]+(n^a|K_\gamma|n^b)+C^{ab}_\gamma .\label{eq:raw}
\end{align}

\subsection*{Step 5: the derivative of the projector}

Differentiating $P^2=P$ gives $(\partial_\gamma P)P+P(\partial_\gamma P)=\partial_\gamma P$. Multiplying on both sides by $P$, or on both sides by $Q$, shows that
\begin{equation}
P(\partial_\gamma P)P=0,\qquad Q(\partial_\gamma P)Q=0 .
\end{equation}
Both $u^a_m$ and $u^b_m$ lie in the empty space, so the second identity removes the term in $\alpha$ from Eq.~\eqref{eq:raw}.

Define the $d/dk$ wavefunctions as $|D_\gamma u_n\rangle=(\partial_\gamma P)|u_n\rangle$. By the first identity they lie in the empty space. They equal $Q|\partial_\gamma u_n\rangle$ wherever the $u_n$ are differentiable, as follows from differentiating $Pu_n=u_n$. Since $\partial_\gamma P$ is Hermitian and has no diagonal blocks,
\begin{equation}\label{eq:dP}
\partial_\gamma P=-\partial_\gamma Q=\sum_n\Big(|D_\gamma u_n\rangle\langle u_n|+|u_n\rangle\langle D_\gamma u_n|\Big).
\end{equation}
To obtain an equation for them, differentiate $[H_{\mathbf k},P_{\mathbf k}]=0$, apply the result to $u_n$ and project with $Q_{\mathbf k}$:
\begin{equation}\label{eq:ddk}
(H_{\mathbf k}-\epsilon_n)|D_\gamma u_n\rangle=-Q_{\mathbf k}(\partial_\gamma H_{\mathbf k})|u_n\rangle .
\end{equation}
This is a Sternheimer equation at $\mathbf q=0$ without a self-consistent potential. Its source is the velocity operator $\partial_\gamma H_{\mathbf k}$.

\subsection*{Result}

Insert Eq.~\eqref{eq:dP} into Eq.~\eqref{eq:raw} and use $\langle u_n|u^a_m\rangle=\langle u_n|u^b_m\rangle=0$. Under premises 1 to 6,
\begin{equation}\label{eq:result}
E^{ab}_\gamma=4\int_{\mathbf k}\sum_m\left(T^v_m+T^Q_m+T^H_m\right)+(n^a|K_\gamma|n^b)+C^{ab}_\gamma ,
\end{equation}
where the velocity, projector and perturbation-gradient terms are
\begin{align}
T^v_m&=\langle u^a_m|\partial_\gamma H_{\mathbf k}|u^b_m\rangle,\\
T^Q_m&=-\sum_n\Big[\langle u^a_m|D_\gamma u_n\rangle\langle u_n|\mathcal H^b|u_m\rangle+\langle u_m|(\mathcal H^a)^\dagger|u_n\rangle\langle D_\gamma u_n|u^b_m\rangle\Big],\\
T^H_m&=\langle u^a_m|H^b_\gamma|u_m\rangle+\langle u_m|(H^a_\gamma)^\dagger|u^b_m\rangle .
\end{align}
Every wavefunction here comes from the ground state or from a $\mathbf q=0$ equation. The projector term contains the screened perturbations, whereas $T^H_m$ contains the gradients of the bare ones. From Eq.~\eqref{eq:kernel}, the kernel gradient is
\begin{equation}
K_\gamma(\mathbf G,\mathbf G')=-\frac{8\pi G_\gamma}{|\mathbf G|^4}\,\delta_{\mathbf G\mathbf G'}(1-\delta_{\mathbf G0})+K^{\rm xc}_\gamma(\mathbf G,\mathbf G').
\end{equation}
A local exchange-correlation kernel, proportional to $\delta(\mathbf r-\mathbf r')$, commutes with $e^{i\mathbf q\cdot\mathbf r}$ and has $K^{\rm xc}_\gamma=0$.

The energy~\eqref{eq:def} is real, so $E^{ba}(\mathbf q)=E^{ab}(\mathbf q)^*$. The pairs $(\mathbf q,\lambda)$ and $(-\mathbf q,\lambda^*)$ describe the same perturbation, so $E^{ab}(-\mathbf q)=E^{ba}(\mathbf q)$. Together these make ${\rm Re}\,E^{ab}$ even and ${\rm Im}\,E^{ab}$ odd in $\mathbf q$. The gradient is thus purely imaginary and antisymmetric in $a$ and $b$.

\subsection*{Illustration: a two-band model of h-BN}

\paragraph{Model.} Take a honeycomb lattice with one orbital on boron (site 1, energy $+\Delta$) and one on nitrogen (site 2, energy $-\Delta$). The bonds from boron to nitrogen are $\boldsymbol\delta_j=\ell\,(\cos\frac{2\pi j}{3},\sin\frac{2\pi j}{3})$ for $j=0,1,2$, with direction cosines $\mu_j=\cos\frac{2\pi j}{3}$. The hopping element is $-t$, and stretching a bond by $\delta\ell$ changes $t$ to $t(1-\beta\,\delta\ell/\ell)$. All Bloch and modulation phases are evaluated at the equilibrium site positions, and cell integrals become sums over the two sites. Define
\begin{equation}
f=\sum_je^{i\mathbf k\cdot\boldsymbol\delta_j},\qquad h=\sum_j\mu_je^{i\mathbf k\cdot\boldsymbol\delta_j},\qquad p=\sum_j\mu_j^2e^{i\mathbf k\cdot\boldsymbol\delta_j},
\end{equation}
so that $\partial_xf=i\ell h$ and $\partial_xh=i\ell p$. The self-consistent ground-state Hamiltonian is
\begin{equation}
H_{\mathbf k}=\begin{pmatrix}\Delta&-tf\\-tf^*&-\Delta\end{pmatrix},
\end{equation}
with energies $\pm\xi$, where $\xi=\sqrt{\Delta^2+t^2|f|^2}$. The lower band is filled. The kernel is an on-site constant $U>0$, so it has no long-range part, satisfies premise 6 and has $K_\gamma=0$.

Perturbation $a$ is a staggered site potential. Perturbation $b$ is a displacement of the nitrogen atoms along $x$, which stretches bond $j$ by $\mu_j$ times the displacement. With $g=\beta t/\ell$ and the Pauli matrix $\sigma_z$,
\begin{equation}
H^a_{\mathbf k,\mathbf q}=\sigma_z,\qquad
H^b_{\mathbf k,\mathbf q}=g\begin{pmatrix}0&h_{\mathbf k+\mathbf q}\\h_{\mathbf k}^*&0\end{pmatrix},\qquad
H^b_x=g\begin{pmatrix}0&i\ell p\\0&0\end{pmatrix}.
\end{equation}
Here $H^a_x=0$, and $C^{ab}=0$ because the model has no term bilinear in the two amplitudes. By Eq.~\eqref{eq:short}, $E^{ab}(\mathbf q)$ is the boron-minus-nitrogen electron number induced per unit displacement.

\paragraph{Matrix elements.} Put $f=|f|e^{i\varphi}$, $\cos\theta=\Delta/\xi$ and $\sin\theta=t|f|/\xi$. The occupied and empty states are $u=(\sin\frac\theta2,\,e^{-i\varphi}\cos\frac\theta2)$ and $c=(\cos\frac\theta2,\,-e^{-i\varphi}\sin\frac\theta2)$. With $f^*h=X+iY$ and $J={\rm Re}(f^*p)$, the elements at $\mathbf q=0$ are
\begin{align}
\langle c|\sigma_z|u\rangle&=\sin\theta,&\langle u|\sigma_z|u\rangle&=-\cos\theta,\nonumber\\
\langle c|H^b|u\rangle&=g\,\frac{X\cos\theta+iY}{|f|},&\langle u|H^b|u\rangle&=g\,\frac{X\sin\theta}{|f|},\nonumber\\
\langle c|\partial_xH|u\rangle&=t\ell\,\frac{Y\cos\theta-iX}{|f|},&\langle c|\partial_xH|c\rangle&=-t\ell\,\frac{Y\sin\theta}{|f|},\nonumber\\
\langle c|H^b_x|u\rangle&=ig\ell\,\frac{f^*p}{|f|}\cos^2\frac\theta2 .
\end{align}
The products formed below extend continuously to the zeros of $f$. Equations~\eqref{eq:stern} and~\eqref{eq:ddk} are solved by $-|c\rangle\langle c|O|u\rangle/(2\xi)$, with $O=\mathcal H^a$, $\mathcal H^b$ or $\partial_xH$.

\paragraph{Screening.} A uniform displacement transforms as an in-plane vector, while the site occupations are invariant under threefold rotation. Hence $n^b=0$ and $\mathcal H^b=H^b$. The staggered potential conserves the electron number, so $n^a=(\nu,-\nu)$ and $\mathcal H^a=\eta\sigma_z$ with $\eta=1+U\nu$. Equation~\eqref{eq:dens} gives $2\nu=-\eta\chi$, and therefore
\begin{equation}
\eta=\frac{1}{1+U\chi/2},\qquad \chi=2\int_{\mathbf k}\frac{t^2|f|^2}{\xi^3}.
\end{equation}

\paragraph{The gradient.} The real parts of $T^v$, $T^Q$ and $T^H$ are even functions of $\mathbf k$ multiplied by $XY$ or ${\rm Im}(f^*p)$. These two factors are odd, so the real parts average to zero. The imaginary parts give $E^{ab}_x=i\eta\beta\,(S_v+S_Q+S_H)$, with
\begin{equation}\label{eq:S}
S_v=-\int_{\mathbf k}\frac{t^4Y^2}{\xi^4},\quad
S_Q=\int_{\mathbf k}\frac{t^4X^2+t^2\Delta^2|h|^2}{\xi^4},\quad
S_H=-\int_{\mathbf k}\frac{t^2J}{\xi^2}\Big(1+\frac\Delta\xi\Big).
\end{equation}
The bond length has cancelled, and the gradient is dimensionless.

The sum has a closed form. From $X^2+Y^2=|f|^2|h|^2$ we get $S_Q-S_v=\int_{\mathbf k}t^2|h|^2/\xi^2$. Next, $\partial_x\xi^2=-2t^2\ell Y$ and $\partial_x^2\xi^2=2t^2\ell^2(|h|^2-J)$. The zone average of $\partial_x^2\ln\xi^2$ vanishes by periodicity, which gives $2S_v=-\int_{\mathbf k}t^2(|h|^2-J)/\xi^2$. Adding the two relations yields $S_v+S_Q=\int_{\mathbf k}t^2J/\xi^2$, and this cancels the first part of $S_H$. Threefold rotation permutes the bonds and $\mu_j^2$ has mean $1/2$, so $J$ may be replaced by $|f|^2/2$ in the remaining integral. Thus
\begin{equation}\label{eq:closed}
E^{ab}_x=-\frac i4\,\eta\beta\Delta\chi .
\end{equation}

Compare this with a uniform strain $e_{xx}$ followed by both sublattices, which replaces $f$ by $f-\beta e_{xx}p$ at fixed reduced wave vector. The ground-state occupation difference is $-2\int_{\mathbf k}\Delta/\xi$. At fixed site potentials it changes by $-2\beta e_{xx}\int_{\mathbf k}t^2\Delta J/\xi^3=-\beta\Delta\chi e_{xx}/2$, and screening multiplies this by $\eta$. A nitrogen displacement wave with gradient $iq\lambda_b$ therefore produces half the response of an equal strain.

\paragraph{Direct solution at finite $q$.} For an independent check, let $\Pi_1$ and $\Pi_2$ be the site projectors and define
\begin{equation}
R[O,O']=-4\int_{\mathbf k}\frac{{\rm tr}\,(P_{\mathbf k}O^\dagger Q_{\mathbf k+\mathbf q}O')}{\xi_{\mathbf k}+\xi_{\mathbf k+\mathbf q}} .
\end{equation}
Equations~\eqref{eq:dens}, \eqref{eq:stern} and~\eqref{eq:short} at $\mathbf q=(q,0)$ reduce to two linear equations for the induced site densities $n_1$ and $n_2$:
\begin{equation}\label{eq:direct}
n_\kappa=R[\Pi_\kappa,H^b_{\mathbf k,\mathbf q}]+U\sum_{\kappa'}R[\Pi_\kappa,\Pi_{\kappa'}]\,n_{\kappa'},\qquad E^{ab}(\mathbf q)=n_1-n_2 .
\end{equation}
Since ${\rm Im}\,E^{ab}$ is odd in $q$, the ratio ${\rm Im}\,E^{ab}/q$ differs from ${\rm Im}\,E^{ab}_x$ by $O(q^2)$.

\paragraph{Numbers.} We assume the model parameters $\Delta=3$~eV, $t=2.5$~eV, $\beta=3$ and $U=5$~eV, so the values below are those of the model. All zone averages use a $12\times12$ mesh that contains $\mathbf k=0$ and is invariant under threefold rotation and $\mathbf k\to-\mathbf k$. Step 4 is carried out at fixed $\mathbf k$ and so applies to this mesh as well. We obtain $\chi=0.216$~eV$^{-1}$ and $\eta=0.649$, and the following contributions to ${\rm Im}\,E^{ab}_x$.

\begin{center}
\begin{tabular}{lr}
\hline
Quantity & Value\\
\hline
Velocity term, $\eta\beta S_v$ & $-0.2420$\\
Projector term, $\eta\beta S_Q$ & $0.7950$\\
Perturbation-gradient term, $\eta\beta S_H$ & $-0.8690$\\
Sum, from Eqs.~\eqref{eq:result} and~\eqref{eq:S} & $-0.3160$\\
\hline
Closed form, Eq.~\eqref{eq:closed} & $-0.3160$\\
${\rm Im}\,E^{ab}/q$ from Eq.~\eqref{eq:direct}, $q\ell=0.1$ & $-0.3160$\\
${\rm Im}\,E^{ab}/q$ from Eq.~\eqref{eq:direct}, $q\ell=0.01$ & $-0.3160$\\
\hline
\end{tabular}
\end{center}

The projector term, which accounts for the motion of the constraint with $\mathbf q$, is larger in magnitude than the sum. As $q$ decreases, the direct solution approaches the value ${\rm Im}\,E^{ab}_x=-0.3160$ obtained from the $\mathbf q=0$ wavefunctions alone.